\section*{Heat of volatilisation and the direction of closed-tube halide transport}

\section{Two ends of a sealed tube}

A piece of silicon is sealed in an evacuated silica tube with a little iodine, and the two ends of the tube are held at different temperatures. Iodine takes silicon into the gas as volatile iodides. After some time silicon has disappeared from one end and grown at the other. Which end grows?

Let the solid be a pure element A and let the halogen be X. Denote by $\lambda$ the number of A atoms per X atom in the gas, counted over all species. Let $Q$ be the heat absorbed per mole of A when a little solid is volatilised into the saturated gas at constant temperature $T$, total pressure $P$ and halogen content. The result is: if $Q>0$ throughout the interval between the end temperatures, A moves from hot to cold; if $Q<0$ throughout, it moves from cold to hot.

For one independent reaction, $Q$ is the reaction enthalpy per mole of A. For several reactions it belongs to the whole gas, and the enthalpy of one chosen equation need not have its sign.

The rule holds for the two models of transport derived below; diffusion of more than two species with unequal diffusivities can break it. Two assumptions are common to both derivations. The gas at each end is saturated with solid, and the pressure is uniform along the tube. The filling fixes $P$; the temperature derivatives below compare places in one tube at that common pressure.

\section{First derivation: species and diffusion}

\subsection{Flux through the gas}

Let species $i$ contain $\alpha_i$ atoms of A and $\nu_i$ atoms of X, and let $x_i$ be its mole fraction. Write $\langle f\rangle=\sum_i x_if_i$, so that $\lambda=\langle\alpha\rangle/\langle\nu\rangle$. The coordinate $z$ runs from the cold end, $z=0$, to the hot end, $z=L$. For steady one-dimensional diffusion with a common diffusivity $D$ and total concentration $c$,
\begin{equation}
J_i=Nx_i-cD\frac{dx_i}{dz},
\end{equation}
where $N=\sum_iJ_i$ is the total molar flux. Thermal diffusion and convection are left out here.

Neither the walls nor the solid takes up halogen, so the steady halogen flux is zero:
\begin{equation}
0=\sum_i\nu_iJ_i=N\langle\nu\rangle-cD\frac{d\langle\nu\rangle}{dz}.
\end{equation}
This gives $N=(cD/\langle\nu\rangle)\,d\langle\nu\rangle/dz$. The flux of A atoms is then
\begin{align}
J_A&=\sum_i\alpha_iJ_i=N\langle\alpha\rangle-cD\frac{d\langle\alpha\rangle}{dz}\nonumber\\
&=cD\left[\lambda\frac{d\langle\nu\rangle}{dz}-\frac{d(\lambda\langle\nu\rangle)}{dz}\right]
=-cD\langle\nu\rangle\frac{d\lambda}{dz}. \label{flux}
\end{align}
Reactions in the gas conserve atoms. With no solid between the ends, $J_A$ is therefore the same at every $z$. Dividing by $cD\langle\nu\rangle$ and integrating,
\begin{equation}
J_A\int_0^L\frac{dz}{cD\langle\nu\rangle}=\lambda_{\rm cold}-\lambda_{\rm hot}. \label{integrated}
\end{equation}
The integral is positive, so A flows from the end with larger $\lambda$ to the end with smaller $\lambda$. In a gas of two species $D$ is their binary diffusivity, and no equality of diffusivities has to be assumed.

\subsection{Composition of the saturated gas}

Take the gas as ideal. Species $i$ forms from $\alpha_i$ solid A and $\nu_i$ gaseous X atoms, with enthalpy $H_i$ and equilibrium constant $K_i$. With pressures in units of the standard pressure, saturation means $p_i=K_ip_X^{\nu_i}$. The van 't Hoff relation $d\ln K_i/dT=H_i/(RT^2)$ gives
\begin{equation}
\frac{d\ln p_i}{dT}=\frac{H_i}{RT^2}+\nu_i\frac{d\ln p_X}{dT}.
\end{equation}
Since $\sum_ip_i=P$ is constant, the average of this expression over $x_i$ vanishes. Hence $d\ln p_X/dT=-\langle H\rangle/(\langle\nu\rangle RT^2)$ and
\begin{equation}
\frac{d\ln p_i}{dT}=\frac{1}{RT^2}\left(H_i-\nu_i\frac{\langle H\rangle}{\langle\nu\rangle}\right). \label{dp}
\end{equation}

Now differentiate $\lambda=\sum_i\alpha_ip_i/\sum_i\nu_ip_i$. The quotient rule gives
\begin{equation}
\frac{d\lambda}{dT}=\frac{1}{\langle\nu\rangle}\sum_ix_iw_i\frac{d\ln p_i}{dT},\qquad w_i=\alpha_i-\lambda\nu_i.
\end{equation}
The number $w_i$ is the excess of A in species $i$ over the share its halogen would carry on average; by construction $\langle w\rangle=0$. With Eq.~(\ref{dp}),
\begin{equation}
\frac{d\lambda}{dT}=\frac{1}{\langle\nu\rangle RT^2}\left[\langle wH\rangle-\langle w\nu\rangle\frac{\langle H\rangle}{\langle\nu\rangle}\right]. \label{slope}
\end{equation}

\subsection{The bracket is a heat}

Consider $n$ moles of saturated gas and add a little A at constant $T$, $P$ and halogen content. During the addition let the gas have activity $a_A$ of A, equal to one at saturation. Equilibrium among the species gives $p_i=K_ia_A^{\alpha_i}p_X^{\nu_i}$, so
\begin{equation}
d\ln p_i=\alpha_i\,d\ln a_A+\nu_i\,d\ln p_X.
\end{equation}
Constant total pressure requires $\langle\alpha\rangle d\ln a_A+\langle\nu\rangle d\ln p_X=0$, or $d\ln p_X=-\lambda\,d\ln a_A$. Therefore $d\ln p_i=w_i\,d\ln a_A$.

The volume $V$ may change. From $n_i=p_iV/(RT)$ follows $dn_i=n_i(w_i\,d\ln a_A+d\ln V)$. Constant halogen content, $\sum_i\nu_i\,dn_i=0$, fixes $d\ln V=-(\langle\nu w\rangle/\langle\nu\rangle)\,d\ln a_A$, and so
\begin{equation}
dn_i=nx_i\left(w_i-\frac{\langle\nu w\rangle}{\langle\nu\rangle}\right)d\ln a_A. \label{dni}
\end{equation}
The amount of A added is
\begin{equation}
dn_A=\sum_i\alpha_i\,dn_i=n\left(\langle\alpha w\rangle-\lambda\langle\nu w\rangle\right)d\ln a_A=n\langle w^2\rangle\,d\ln a_A. \label{dna}
\end{equation}
At constant pressure the heat absorbed is the enthalpy change. It equals $\sum_iH_i\,dn_i$: the solid enthalpy contained in $H_i$ accounts for the solid consumed, and the terms for X atoms cancel because halogen is conserved. Dividing by $dn_A$,
\begin{equation}
Q=\frac{1}{\langle w^2\rangle}\left[\langle wH\rangle-\langle w\nu\rangle\frac{\langle H\rangle}{\langle\nu\rangle}\right].
\end{equation}
This is the bracket of Eq.~(\ref{slope}), and hence
\begin{equation}
\boxed{\frac{d\lambda}{dT}=\frac{\langle w^2\rangle}{\langle\nu\rangle RT^2}\,Q} \label{main}
\end{equation}
The factor before $Q$ is positive. If $Q>0$ throughout the interval, then $\lambda_{\rm hot}>\lambda_{\rm cold}$, and Eq.~(\ref{integrated}) gives $J_A<0$, toward the cold end. If $Q<0$ throughout, both signs reverse.

The exception is $\langle w^2\rangle=0$: every species has the same ratio of A to X. The gas can then take up no A at fixed halogen content, $Q$ is undefined, and nothing is transported.

\subsection{One reaction}

The solid and $m$ gas species, built from two elements, have $m-1$ independent reactions. One reaction therefore means two species. The conditions $\sum_i\alpha_i\,dn_i=dn_A$ and $\sum_i\nu_i\,dn_i=0$ then fix both $dn_i$ whatever the composition, and $Q$ is the reaction enthalpy per mole of A. In a gas of SiI$_4$ and SiI$_2$, adding one mole of silicon consumes one mole of SiI$_4$ and makes two of SiI$_2$. In a gas of SiI$_2$ and I it consumes two moles of I and makes one of SiI$_2$.

Reaction entropy affects the composition, and so the amount carried, but does not enter this $Q$. It cannot change the direction.

\section{Second derivation: a gas parcel and its stability}

The second route uses neither a list of species nor a diffusion law. Let gas circulate slowly between the ends. One stream carries $\dot n_X$ moles of halogen atoms per unit time from hot to cold, and an equal return stream keeps the halogen inventory steady. Each stream leaves its end saturated and exchanges nothing with the other on the way. The net rate at which A reaches the cold end is
\begin{equation}
\dot n_A=\dot n_X(\lambda_{\rm hot}-\lambda_{\rm cold}). \label{parcel}
\end{equation}

To find how $\lambda$ depends on temperature, take a parcel with one mole of X atoms and $\lambda$ moles of A atoms. Let $G(T,P,\lambda)$ be its Gibbs energy in internal equilibrium. The chemical potential of A is $\mu_A=(\partial G/\partial\lambda)_{T,P}$, and saturation requires $\mu_A(T,P,\lambda)=\mu_s(T,P)$, where $s$ denotes the solid. Differentiate along saturation at constant $P$. With $s_A=-(\partial\mu_A/\partial T)_{P,\lambda}$ the partial molar entropy of A in the gas and $s_s$ the molar entropy of the solid,
\begin{equation}
-s_A+\left(\frac{\partial\mu_A}{\partial\lambda}\right)_{T,P}\frac{d\lambda}{dT}=-s_s.
\end{equation}
Equality of the chemical potentials also reads $h_A-Ts_A=h_s-Ts_s$, with $h_A$ and $h_s$ the corresponding enthalpies. Thus $s_A-s_s=(h_A-h_s)/T$. But $h_A-h_s$ is the heat of adding a mole of solid to a large amount of saturated gas at constant $T$, $P$ and halogen content, which is $Q$. Hence
\begin{equation}
\frac{d\lambda}{dT}=\frac{Q}{T\,(\partial\mu_A/\partial\lambda)_{T,P}}. \label{thermo}
\end{equation}

The denominator is positive in a stable gas. Split a parcel into halves with equal halogen content, and move a little A from one half to the other. If $G$ were concave in $\lambda$, the two unequal halves would have a lower total Gibbs energy than the uniform parcel, which would then separate. Stability therefore excludes $\partial^2G/\partial\lambda^2=\partial\mu_A/\partial\lambda<0$; away from the limit of stability the derivative is taken as strictly positive. So $Q$ and $d\lambda/dT$ have the same sign, and Eq.~(\ref{parcel}) gives the stated direction.

\section{What each derivation assumes}

The two slopes agree for an ideal gas. There $d\mu_A=RT\,d\ln a_A$, and the parcel holds $n\langle\nu\rangle$ moles of X, so Eq.~(\ref{dna}) gives $d\lambda=(\langle w^2\rangle/\langle\nu\rangle)\,d\ln a_A$. Therefore $\partial\mu_A/\partial\lambda=RT\langle\nu\rangle/\langle w^2\rangle$, which turns Eq.~(\ref{thermo}) into Eq.~(\ref{main}).

The first derivation needs ideal species and, when there are more than two of them, equal diffusivities; in return it gives a flux. The second admits a non-ideal gas, but it needs separate saturated streams, and without a model of the gas it gives only a sign for the slope. The carriers differ too: diffusion can favour light species, whereas a moving parcel carries all its species together. With more than two species and unequal diffusivities, the diffusive flux can run against the direction given by the sign of $Q$, while the second derivation still holds for its own carrier.

Both fail to decide the direction from the sign of $Q$ if that sign changes within the interval; then the end values of $\lambda$ must be compared. Both also assume a single transported element and a single conserved carrier element. Hydrogen halides bring in a third element and need a further balance.

\section{Silicon with iodine}

\subsection{Inputs and a hand calculation}

The following values are rough inputs for the silicon--iodine system, close to room-temperature data and held constant with temperature. Formation is from solid silicon and iodine atoms at 1 bar, so I itself has zero for both.
\begin{center}
\begin{tabular}{lcc}
species & $H_i$ (kJ/mol) & $S_i$ (J/(mol K))\\
SiI$_4$ & $-540$ & $-325$\\
SiI$_2$ & $-120$ & $-60$\\
I$_2$ & $-150$ & $-100$
\end{tabular}
\end{center}
The constants follow from $\ln K_i=-H_i/(RT)+S_i/R$. The two-species gases of the one-reaction case have $Q=2(-120)-(-540)=300$ kJ/mol for SiI$_4$ with SiI$_2$, and $Q=-120$ kJ/mol for SiI$_2$ with I. The same element and halogen thus offer an endothermic and an exothermic route.

In the full gas both act. Solving $\sum_iK_ip_X^{\nu_i}=P$ for $p_X$ at 1200 K and 200 Torr gives mole fractions 0.8053, 0.1161, 0.0595 and 0.0191 for SiI$_4$, SiI$_2$, I and I$_2$. Then
\begin{equation}
\lambda=\frac{0.8053+0.1161}{4(0.8053)+2(0.1161)+0.0595+2(0.0191)}=0.2595.
\end{equation}
Dividing Eq.~(\ref{dni}) by Eq.~(\ref{dna}) shows what one mole of added silicon does: SiI$_4$ changes by $-0.542$ mol, SiI$_2$ by $+1.542$, I by $-0.395$ and I$_2$ by $-0.260$. The heat is
\begin{equation}
Q\simeq(-0.542)(-540)+(1.542)(-120)+(-0.260)(-150)\simeq147\ {\rm kJ/mol},
\end{equation}
about half of the two-species value, because part of the silicon is taken up by free iodine.

\subsection{Two pressures, two directions}

Keep the ends at 1100 and 1300 K and change only the pressure.
\begin{center}
\begin{tabular}{cccc}
$P$ (Torr) & $T$ (K) & $\lambda$ & $Q$ (kJ/mol)\\
200 & 1100 & 0.2521 & $126$\\
200 & 1300 & 0.2815 & $148$\\
1 & 1100 & 0.2022 & $-143$\\
1 & 1300 & 0.0535 & $-117$
\end{tabular}
\end{center}
With equal diffusivities, silicon moves from hot to cold at 200 Torr and from cold to hot at 1 Torr. At 1 Torr and 1300 K the gas is 94\% iodine atoms, and $Q$ lies near the $-120$ kJ/mol of the exothermic route.

For the flux, take a 10 cm tube with a linear temperature profile and a rough $D=0.4$ cm$^2$/s at 1200 K and 1 bar, varying as $T^{1.75}/P$. Then $cD$ does not depend on pressure, and at 1200 K it is $4.0\times10^{-4}$ mol/(m s). With $\langle\nu\rangle=3.55$ at 200 Torr, Eq.~(\ref{integrated}) gives roughly
\begin{equation}
|J_A|\simeq\frac{(4.0\times10^{-4})(3.55)(0.0294)}{0.10}\simeq4.2\times10^{-4}\ {\rm mol/(m^2\,s)}.
\end{equation}
Integrating numerically along the tube, with the gas in internal equilibrium everywhere, gives about 410 $\mu$mol/(m$^2$ s) toward the cold end. Multiplied by a molar volume of 12.1 cm$^3$/mol, this is a growth rate of 18 $\mu$m/h for equal end areas. At 1 Torr the same integration gives 730 $\mu$mol/(m$^2$ s) toward the hot end, or 32 $\mu$m/h. In both cases the calculated gas between the ends is supersaturated with silicon. The growth rates assume that none deposits on the wall along the way. They also rest on a single $D$, which is too large for the heavy iodides that fill the tube at 200 Torr. With hard-sphere diffusivities from the molecular diameters given below, the rates are about 4 $\mu$m/h at 200 Torr and 28 $\mu$m/h at 1 Torr. The rate at 200 Torr is also sensitive to the thermochemistry: with the single $D$ and the rough heat capacities given below it falls from 18 to about 3 $\mu$m/h.

\subsection{How firm is the reversal?}

In this model $Q$ vanishes at 1200 K at 11 Torr. With ends at 1100 and 1300 K and equal diffusivities, the direction reverses where the two end values of $\lambda$ are equal, at about 16 Torr. The value at 1200 K is itself an estimate with a wide margin. Making SiI$_2$ less stable by 10 kJ/mol moves it to 143 Torr; making it more stable by 10 kJ/mol moves it to 8 Torr. Rough heat capacities of formation, $-10$ J/(mol K) for SiI$_2$ and $-5$ for I$_2$ with the tabulated values taken at 298 K, move it to 58 Torr when that of SiI$_4$ is set to zero. Temperature-dependent values estimated from vibrational frequencies for all species, about $-1$ to $-3$ J/(mol K) for SiI$_4$, move it to about 36 Torr instead. Adding SiI$_3$ with rough values $-285$ kJ/mol and $-180$ J/(mol K) leaves it at 11 Torr.

Unequal diffusivities affect the flux rather than $Q$. Let each pair diffuse in proportion to $(1/M_i+1/M_j)^{1/2}/(d_i+d_j)^2$, with molar masses $M_i$ and rough diameters $d_i$ of 0.70, 0.55, 0.40 and 0.50 nm for SiI$_4$, SiI$_2$, I and I$_2$. Solving the Stefan--Maxwell equations for a small temperature difference about 1200 K, the flux vanishes at 27 Torr instead of 11. Between these pressures $Q$ is positive, yet diffusion carries silicon from cold to hot. This is the failure noted above, and it is not confined to small heats: at 27 Torr and 1200 K, $Q$ is already about 73 kJ/mol.

Buoyancy is modest in a horizontal tube of 5 mm radius $a$. An axial density gradient $\rho'$ drives a slow flow $g\rho'(a^2-r^2)y/(8\eta)$, where $y$ is the height above the axis, $r$ the distance from it and $\eta$ the viscosity. With $\eta=4\times10^{-5}$ Pa s, a rough value, and $\rho'$ from the saturated gas at the two ends, the peak speed at 200 Torr is 0.8 cm/s. Speed times radius over $D$ is 0.27; with a smaller $D$, as expected for the heavy iodides, it is nearer 0.7. In both cases diffusion across the tube is faster than the flow along it, though in the second not by much.

\subsection{Beside a real tube}

Deposition of silicon on a cooler surface from SiI$_2$, which decomposes into silicon and SiI$_4$, is an established iodide process, and in the 200 Torr case the model with equal diffusivities and the tabulated inputs moves silicon in the same direction, from hot to cold. That case needs 1.2 mg of iodine per cm$^3$ of tube, counted in gas at 1200 K, an amount easily weighed. The 1 Torr case needs 0.002 mg/cm$^3$, about 600 times less; it shows the other limit rather than a convenient process. Real tubes break the assumption of equal diffusivities; for a small temperature difference about 1200 K this moves the estimated reversal from 11 to 27 Torr. They may also break saturation at the ends, if surface reactions are slow; that effect has not been estimated. Corrections can also add up. With hard-sphere diffusivities and the rough heat capacities together, the flux calculated at 200 Torr between 1100 and 1300 K runs from cold to hot, and the reversal lies near 365 Torr. With the temperature-dependent heat capacities, which include SiI$_4$, the reversal lies near 195 Torr and the flux at 200 Torr nearly vanishes. A design that relies on the direction should therefore work far from the estimated reversal, and these rough inputs do not show that 200 Torr is far enough.
